# Series Resistance and the Y Function of a Linear-Region MOSFET: a program that tests the result

```python
"""
Result under test: for a linear-region MOSFET with first-order mobility loss
and equal constant source and drain resistances (sum R),
    I = beta*VD*x/(1 + theta*x),  theta = theta0 + beta*R,
    Y = I/sqrt(gm) = sqrt(beta*VD)*x   (independent of R and theta0).
x = VG - VT - m*VD/2 : overdrive at the mean channel potential
beta = mu*C*W/L ; m : body factor ; gm = dI/dVG at the terminals
The current is found by solving the channel integral implicitly, and gm by
finite differences. One quadrature point puts the whole channel at its mean
overdrive; eight points let charge and mobility vary along the channel.
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

VD, VT, M, W, T = 0.020, 0.40, 1.3, 1e-6, 300.0
CET = 3.0e-9                       # capacitance-equivalent thickness
EPS_OX = 3.9 * sc.epsilon_0
COX = EPS_OX / CET
R_SERIES, THETA0, MU = 300.0, 0.30, 300e-4
LENGTHS = [200e-9, 300e-9, 500e-9, 1000e-9]
STEP = 1e-3                        # gate step for the derivative

BASE = dict(L=LENGTHS[0], mu=MU, theta0=THETA0, theta2=0.0,
            resistance=lambda x: R_SERIES, source_share=0.5,
            vsat=np.inf, charge=lambda q: q, points=8)


def gate_from_overdrive(x):
    return VT + M * VD / 2 + x


def current(vg, **changes):
    p = {**BASE, **changes}
    nodes, weights = np.polynomial.legendre.leggauss(p["points"])
    r = p["resistance"](vg - VT - M * VD / 2)
    rs = p["source_share"] * r
    rd = r - rs

    def imbalance(i):
        va, vb = i * rs, VD - i * rd
        v = (va + vb) / 2 + (vb - va) / 2 * nodes
        q = p["charge"](vg - VT - M * v)
        mob = p["mu"] / (1 + p["theta0"] * q + p["theta2"] * q**2)
        flow = mob * (W * COX * q - i / p["vsat"])
        return (vb - va) / 2 * np.sum(weights * flow) - i * p["L"]

    top = p["mu"] * COX * W / p["L"] * VD * (vg - VT)
    if r > 0:
        top = min(top, VD / r)
    return brentq(imbalance, 0.0, top, xtol=1e-20, rtol=1e-14)


def measure(vg, **changes):
    i = current(vg, **changes)
    gm = (current(vg + STEP, **changes)
          - current(vg - STEP, **changes)) / (2 * STEP)
    return i, gm, i / np.sqrt(gm)


def beta_of(length, mu=MU):
    return mu * COX * W / length


WINDOW = np.linspace(0.4, 1.0, 7)


def extract(**changes):
    """Straight-line fits of Y and 1/sqrt(gm) against gate voltage."""
    vg = gate_from_overdrive(WINDOW)
    data = np.array([measure(v, **changes) for v in vg])
    slope_y, cut_y = np.polyfit(vg, data[:, 2], 1)
    slope_g = np.polyfit(vg, data[:, 1] ** -0.5, 1)[0]
    return (slope_y**2 / VD, -cut_y / slope_y - M * VD / 2,
            slope_y * slope_g)


def length_series(**changes):
    fits = np.array([extract(L=length, **changes) for length in LENGTHS])
    r_fit, theta0_fit = np.polyfit(fits[:, 0], fits[:, 2], 1)
    return fits, r_fit, theta0_fit


# ---- the derived laws against the implicit channel solution ----
beta = beta_of(LENGTHS[0])
theta = THETA0 + beta * R_SERIES
root = np.sqrt(beta * VD)
no_r = dict(resistance=lambda x: 0.0)
for x in WINDOW:
    vg = gate_from_overdrive(x)
    i, gm, y = measure(vg, points=1)
    assert abs(i / (beta * VD * x / (1 + theta * x)) - 1) < 1e-10
    assert abs(VD / i - ((1 / x + THETA0) / beta + R_SERIES)) < 1e-6
    # tolerance: truncation error of the central difference
    assert abs(y / (root * x) - 1) < 3e-6
    assert abs(gm**-0.5 * root / (1 + theta * x) - 1) < 3e-6
    # a resistor-free device with larger theta0 is indistinguishable
    twin = current(vg, points=1, theta0=theta, **no_r)
    assert abs(twin / i - 1) < 1e-10

    # gate-dependent resistance together with second-order mobility loss
    th2 = 0.05
    y_gen = measure(vg, points=1, theta2=th2,
                    resistance=lambda s: 300 + 80 * np.exp(-s / 0.3))[2]
    r_prime = -80 / 0.3 * np.exp(-x / 0.3)
    law = root * x / np.sqrt(1 - beta * x**2 * r_prime - th2 * x**2)
    assert abs(y_gen / law - 1) < 2e-5

    # the whole resistance on the source side
    i_s, _, y_s = measure(vg, points=1, source_share=1.0)
    delta = R_SERIES / 2
    u = x - M * delta * i_s
    g0 = beta * VD / (1 + theta * u) ** 2
    assert abs(y_s / (root * u * np.sqrt(1 + M * delta * g0)) - 1) < 3e-6

# ---- worked example: mobility varies along the channel ----
print("Rough silicon n-channel example, T = %.0f K" % T)
print("VD = %.0f mV, VT = %.2f V, m = %.1f, W = %.0f um"
      % (VD * 1e3, VT, M, W * 1e6))
print("equivalent thickness = %.1f nm, C = %.3f uF/cm2"
      % (CET * 1e9, COX * 100))
print("mobility = %.0f cm2/Vs, theta0 = %.2f 1/V, R = %.0f ohm"
      % (MU * 1e4, THETA0, R_SERIES))
print("L = 200 nm: beta = %.4f mA/V2, beta*R = %.4f 1/V"
      % (beta * 1e3, beta * R_SERIES))
print("L = 200 nm: theta = %.4f 1/V, theta0/beta = %.1f ohm"
      % (theta, THETA0 / beta))
print("sqrt(beta*VD) = %.4f mA^0.5 V^-0.5" % (root * np.sqrt(1e3)))
print("Columns: x (V), VG (V), I (uA), gm (uS), Y (mA^0.5 V^0.5)")
worst_y = 0.0
for x in (0.4, 0.6, 0.8, 1.0):
    vg = gate_from_overdrive(x)
    with_r, without = measure(vg), measure(vg, **no_r)
    worst_y = max(worst_y, abs(with_r[2] / without[2] - 1))
    for name, row in (("R = 300", with_r), ("R = 0  ", without)):
        print("%s: %.1f %.3f %.3f %.3f %.5f"
              % (name, x, vg, row[0] * 1e6, row[1] * 1e6,
                 row[2] * np.sqrt(1e3)))
print("current lost to R at x = 1 V: %.1f %%"
      % (100 * (1 - with_r[0] / without[0])))
print("largest relative change of Y due to R: %.1e" % worst_y)
assert worst_y < 3e-4              # loose bound on the mean-overdrive error

fits, r_fit, theta0_fit = length_series()
print("Fits: L (nm), beta (mA/V2), VT (V), theta (1/V)")
for length, (b, v, th) in zip(LENGTHS, fits):
    print("%.0f %.4f %.4f %.4f" % (length * 1e9, b * 1e3, v, th))
    assert abs(b / beta_of(length) - 1) < 1e-3
    assert abs(v - VT) < 1e-3
    assert abs(th - THETA0 - beta_of(length) * R_SERIES) < 1e-3
print("length series: R = %.2f ohm, theta0 = %.4f 1/V"
      % (r_fit, theta0_fit))
assert abs(r_fit - R_SERIES) < 0.6 and abs(theta0_fit - THETA0) < 1e-3

# ---- neglected effects, added one at a time ----
VTH = sc.k * T / sc.e
DOS = 2 * 0.19 * sc.m_e / (np.pi * sc.hbar**2)   # two lowest valleys
FULL = sc.e * DOS * sc.k * T / COX               # overdrive of kT*DOS


def fermi_level(q):                              # in units of kT
    return np.log(np.expm1(q / FULL))


q_grid = np.linspace(0.02, 1.6, 800)
gate_grid = q_grid + VTH * (fermi_level(q_grid) - fermi_level(VTH))
finite_dos = CubicSpline(gate_grid, q_grid)

R1, TH2, VSAT, HOT = 20.0, 0.05, 1e5, 358.0
hot_mu = MU * (HOT / T) ** -1.5
effects = [
    ("none", {}),
    ("theta2", dict(theta2=TH2)),
    ("velocity saturation", dict(vsat=VSAT)),
    ("R + R1/x", dict(resistance=lambda x: R_SERIES + R1 / x)),
    ("R at source only", dict(source_share=1.0)),
    ("Fermi level rise with charge", dict(charge=finite_dos)),
    ("358 K mobility", dict(mu=hot_mu)),
]
print("Added: theta2 = %.2f 1/V2, vsat = %.0e cm/s, R1 = %.0f ohm V"
      % (TH2, VSAT * 100, R1))
print("Columns: beta ratio, VT (V), theta (1/V) at 200 nm;")
print("then R (ohm), theta0 (1/V) from the length series")
for name, change in effects:
    f, r_eff, t_eff = length_series(**change)
    print("%s: %.4f %.4f %.4f; %.1f %.4f"
          % (name, f[0, 0] / beta, f[0, 1], f[0, 2], r_eff, t_eff))
    if name == "R + R1/x":
        a = 1 + beta * R1
        assert abs(f[0, 0] * a / beta - 1) < 1e-3
        assert abs(f[0, 2] - theta / a) < 1e-3
        assert abs(r_eff - (R_SERIES - THETA0 * R1)) < 0.6
        assert abs(t_eff - THETA0) < 1e-3
    if name == "358 K mobility":
        assert abs(r_eff - R_SERIES) < 0.6

# ---- other limits at x = 1 V, L = 200 nm (rough estimates) ----
doping, n_i, eps_si = 1e24, 1e16, 11.7 * sc.epsilon_0
bend = 2 * VTH * np.log(doping / n_i)
q_dep = np.sqrt(2 * eps_si * sc.e * doping * bend)
field = (COX * 1.0 + q_dep) / EPS_OX
t_phys, barrier, m_ox, e_sub = 2.2e-9, 3.1, 0.4 * sc.m_e, 0.2
far_side = barrier - field * t_phys
assert far_side > 0                              # direct tunnelling
exponent = (4 / 3 * np.sqrt(2 * m_ox * sc.e) / sc.hbar
            * (barrier**1.5 - far_side**1.5) / field)
attempt = e_sub * sc.e / sc.h
leak = COX * 1.0 * attempt * np.exp(-exponent) * W * LENGTHS[0]
v_inj = np.sqrt(2 * sc.k * T / (np.pi * 0.19 * sc.m_e))
free_path = 2 * MU * VTH / v_inj
i_one = current(gate_from_overdrive(1.0))
heating = VD * i_one / (2 * 148.0 * np.sqrt(W * LENGTHS[0]))
print("oxide field = %.1f MV/cm" % (field * 1e-8))
print("gate tunnelling = %.0e A, relative to I = %.0e"
      % (leak, leak / i_one))
print("mean free path = %.0f nm, over L = %.3f"
      % (free_path * 1e9, free_path / LENGTHS[0]))
print("Fermi level in one-subband model = %.1f kT" % fermi_level(1.0))
print("self-heating = %.1e K" % heating)
assert leak < 1e-3 * i_one and field < 1e9 and heating < 0.1
print("no test failed")
```

Output:

```
Rough silicon n-channel example, T = 300 K
VD = 20 mV, VT = 0.40 V, m = 1.3, W = 1 um
equivalent thickness = 3.0 nm, C = 1.151 uF/cm2
mobility = 300 cm2/Vs, theta0 = 0.30 1/V, R = 300 ohm
L = 200 nm: beta = 1.7266 mA/V2, beta*R = 0.5180 1/V
L = 200 nm: theta = 0.8180 1/V, theta0/beta = 173.8 ohm
sqrt(beta*VD) = 0.1858 mA^0.5 V^-0.5
Columns: x (V), VG (V), I (uA), gm (uS), Y (mA^0.5 V^0.5)
R = 300: 0.4 0.813 10.407 19.605 0.07433
R = 0  : 0.4 0.813 12.332 27.529 0.07433
R = 300: 0.6 1.013 13.898 15.538 0.11149
R = 0  : 0.6 1.013 17.558 24.800 0.11149
R = 300: 0.8 1.213 16.698 12.617 0.14866
R = 0  : 0.8 1.213 22.278 22.458 0.14866
R = 300: 1.0 1.413 18.994 10.448 0.18582
R = 0  : 1.0 1.413 26.562 20.433 0.18582
current lost to R at x = 1 V: 28.5 %
largest relative change of Y due to R: 7.5e-06
Fits: L (nm), beta (mA/V2), VT (V), theta (1/V)
200 1.7266 0.4000 0.8180
300 1.1511 0.4000 0.6453
500 0.6906 0.4000 0.5072
1000 0.3453 0.4000 0.4036
length series: R = 300.00 ohm, theta0 = 0.3000 1/V
Added: theta2 = 0.05 1/V2, vsat = 1e+07 cm/s, R1 = 20 ohm V
Columns: beta ratio, VT (V), theta (1/V) at 200 nm;
then R (ohm), theta0 (1/V) from the length series
none: 1.0000 0.4000 0.8180; 300.0 0.3000
theta2: 1.0816 0.4164 0.9977; 300.0 0.4374
velocity saturation: 0.9761 0.4010 0.7943; 293.1 0.3004
R + R1/x: 0.9666 0.4000 0.7907; 294.0 0.3000
R at source only: 0.9953 0.4004 0.8127; 298.4 0.2999
Fermi level rise with charge: 0.8972 0.4390 0.7004; 300.0 0.2357
358 K mobility: 0.7671 0.4000 0.6974; 300.0 0.3000
oxide field = 5.0 MV/cm
gate tunnelling = 1e-11 A, relative to I = 8e-07
mean free path = 13 nm, over L = 0.063
Fermi level in one-subband model = 1.6 kT
self-heating = 2.9e-03 K
no test failed
```
